CARRIER FLUCTUATIONS ACROSS THE DEBYE WAVE NUMBER: COMMENTS IN THE MARGIN

The passage commented on

n-type silicon at 300 K holds 10¹⁵ cm⁻³ donors, all ionised, whose charge is treated as a uniform background. The model adds an assumed acceptor-like trap: a site holds at most one electron, has charge −e when occupied and is neutral when empty. Its density N_t and mean occupancy f are unknown. Conduction electrons of mean density n form a classical nondegenerate gas, and holes are left out.

Let ν(r) and τ(r) be the departures of the conduction-electron and trapped-electron densities from their uniform means. In a periodic cube of volume V, ν_q = ∫ν(r) exp(−iq·r) d³r, and likewise τ_q. For q ≠ 0,

C(q) = ⟨|ν_q|²⟩/V = s_n [1 − (s_n/s) κ²/(q² + κ²)],
⟨|ν_q + τ_q|²⟩/V = s q²/(q² + κ²),
s = s_n + s_t,  κ² = e²s/(ε_r ε₀ kT).

Here s_n = n and s_t = N_t f(1 − f) are the variances per volume at fixed chemical potential without Coulomb energy. The second line times e² is the charge variance.

The exercise attached to it

The readings below were made up for this exercise, in the form a simulation of the model would give, and rounded to three figures. The cube has an edge of 6280 nm. Each reading averages |ν_q|²/V over 10000 independent snapshots.

Reading 1: q₁ = 0.001 nm⁻¹, C₁ = 1.76 × 10¹⁴ cm⁻³
Reading 2: q₂ = 0.03 nm⁻¹, C₂ = 5.93 × 10¹⁴ cm⁻³
Reading 3: q₃ = 0.007 nm⁻¹, C₃ = 3.92 × 10¹⁴ cm⁻³

The dielectric constant is ε_r = 11.7 (300 K; compiled value, Ioffe Institute). The donor density is taken as free of error. Find s_n, s_t, κ, f and N_t with their standard errors from readings 1 and 2, and use reading 3 as a check.

Comment A, beside "variances per volume"

Each variance is kT divided by a curvature of the free energy density. For the classical gas this density is kT n[ln(nΛ³) − 1], with Λ independent of n. Two derivatives give kT/n, hence s_n = n.

For the traps the mixing part is kT N_t[f ln f + (1 − f) ln(1 − f)]. Two derivatives with respect to the trapped density N_t f give kT/[N_t f(1 − f)], hence s_t = N_t f(1 − f). The level energy and a degeneracy factor add terms linear in f, which drop out of the curvature.

Terms linear in ν or τ also drop out of the expansion for q ≠ 0: their coefficients are uniform, and ∫ν d³r is the amplitude at q = 0. Stopping at second order is a premise of the model.

Comment B, beside "Coulomb energy"

The fluctuating charge density is −e(ν + τ). Its energy is half the double integral of e²(ν + τ)(ν + τ)′/(4πε_r ε₀|r − r′|). Since 1/(4πr) has the Fourier transform 1/q²,

F/kT = (1/2) Σ_{q≠0} (1/V) [ |ν_q|²/s_n + |τ_q|²/s_t + (ℓ/q²)|ν_q + τ_q|² ],
ℓ = e²/(ε_r ε₀ kT) = 59.8 nm.

The sum leaves out q = 0 because only amplitudes with q ≠ 0 are needed here. In this notation κ² = ℓs.

Comment C, beside the missing factor 2

The sum has a factor 1/2, yet the variance is s_n and not twice s_n when the Coulomb term is switched off. Because ν is real, ν₋q is the complex conjugate of ν_q, so q and −q contribute equal terms. Together they give the weight exp[−|ν_q|²/(V s_n)] over the complex plane. Its mean of |ν_q|² is V s_n.

Comment D, beside "1 − (s_n/s) κ²/(q² + κ²)"

With the Coulomb term, the covariance per volume is the inverse of the matrix

A = [[1/s_n + ℓ/q², ℓ/q²], [ℓ/q², 1/s_t + ℓ/q²]],
det A = (1 + κ²/q²)/(s_n s_t).

The first diagonal element of the inverse is

C = (1/s_t + ℓ/q²)/det A = s_n (q² + ℓs_t)/(q² + κ²).

Substituting ℓs_t = κ² − κ²s_n/s gives the printed form. Adding all four elements of the inverse cancels the terms in ℓ/q² from the numerator and leaves s/(1 + κ²/q²), the second printed line.

Comment E, beside the two limits

For q → ∞, C tends to s_n, as if there were no Coulomb energy. For q → 0 it tends to s_n s_t/s, while the cross term ⟨ν_q τ_q*⟩/V tends to −s_n s_t/s. An excess of conduction electrons is then matched by a deficit of trapped ones, and the charge variance vanishes. At q = κ, C lies midway between its two limits.

Without traps the limit at q → 0 would be zero.

Comment F, a form that can be inverted

Take the reciprocal of C and write u = q²/ℓ, a known density for each q:

1/C = 1/s_n + 1/(s_t + u).

The two unknowns now stand in separate terms. Subtracting reading 2 from reading 1 removes s_n:

D = 1/C₁ − 1/C₂ = (u₂ − u₁)/[(s_t + u₁)(s_t + u₂)].

This is a quadratic equation for s_t. Its roots add up to −(u₁ + u₂), so at most one is positive:

s_t = −(u₁ + u₂)/2 + √[(u₂ − u₁)²/4 + (u₂ − u₁)/D],
1/s_n = 1/C₁ − 1/(s_t + u₁).

The readings give s_t = 2.30 × 10¹⁴ cm⁻³ and s_n = 6.17 × 10¹⁴ cm⁻³. Hence κ = 0.00712 nm⁻¹, and the Debye length 1/κ is 141 nm. With this s_n but no traps, reading 1 would have been 1.63 × 10¹³ cm⁻³, less than a fifth of the value listed.

Comment G, from a variance to a trap density

The number s_t alone cannot separate N_t from f. Mean neutrality supplies the second equation, N_D = n + N_t f, and n = s_n is already known. Dividing s_t = N_t f(1 − f) by N_t f = N_D − s_n gives

f = 1 − s_t/(N_D − s_n),
N_t = (N_D − s_n)/f.

The result is f = 0.401 and N_t = 9.56 × 10¹⁴ cm⁻³. These values belong to the model with its assumed trap.

Comment H, how uncertain is one reading?

By comment C, |ν_q|² has an exponential distribution, whose standard deviation equals its mean. An average over M independent snapshots therefore has the relative standard error 1/√M, here 1.0 per cent. The reading itself stands in for the unknown mean. Different wave vectors, apart from the pair ±q, are independent because F contains no product of their amplitudes.

Rounding shifts a reading by at most half a unit in its last digit. For C₁ that is 0.28 per cent, below the sampling error. The standard errors that follow count sampling alone.

Comment I, how the errors carry through

Differentiate the reciprocal form at each reading, with η_i = δC_i/C_i² and w_i = 1/(s_t + u_i)²:

η_i = δs_n/s_n² + w_i δs_t.

Two such equations give

δs_t = (η₁ − η₂)/(w₁ − w₂),
δs_n = s_n²(w₁η₂ − w₂η₁)/(w₁ − w₂).

Both errors contain both η, so they are correlated. Adding their squares in a derived quantity would miss the cross term. It is safer to form the needed combination first and square afterwards. For any number α, the combination δs_t + α δs_n has the standard error

σ(α) = √[(1 − α s_n²w₂)²/C₁² + (1 − α s_n²w₁)²/C₂²] / [√M (w₁ − w₂)].

Four quantities follow from this one function:

s_t: the error is σ(0).
κ: since κ² = ℓ(s_n + s_t), the error is (1/2) κσ(1)/s.
f: since δf = −[δs_t + (1 − f)δs_n]/(N_D − s_n), the error is σ(1 − f)/(N_D − s_n).
N_t: since δN_t = [δs_t + (1 − 2f)δs_n]/f², the error is σ(1 − 2f)/f².

For s_n itself, the expression for δs_n gives

σ(s_n) = s_n² √(w₁²/C₂² + w₂²/C₁²) / [√M (w₁ − w₂)].

The inferred values with one standard error are:

s_n = 6.17 × 10¹⁴ ± 6.4 × 10¹² cm⁻³
s_t = 2.30 × 10¹⁴ ± 3.6 × 10¹² cm⁻³
κ = 0.00712 ± 2.7 × 10⁻⁵ nm⁻¹
f = 0.401 ± 0.012
N_t = 9.56 × 10¹⁴ ± 2.2 × 10¹³ cm⁻³

Comment J, which reading matters for what?

Reading 1 supplies 92 per cent of the variance of s_t.  For s_n the roles are reversed: the contribution of reading 1 to its standard error is smaller than that of reading 2 by the factor w₂C₂/(w₁C₁) = 8.8 × 10⁻⁴.

The factor 1/f² in δN_t has a separate origin. It comes from turning a variance into a density, and it grows as the occupancy falls. At f = 1/2 the term in δs_n vanishes from δN_t, because N_t f(1 − f) is then stationary in f and s_t alone fixes N_t to first order.

Comment K, what reading 3 can test

Two readings fix two unknowns whether or not the model holds, provided that the formulas return positive values. The third can disagree. The inferred s_n and s_t predict

C(q₃) = 1/[1/s_n + 1/(s_t + u₃)] = 3.88 × 10¹⁴ cm⁻³.

Its error follows from the η of the first two readings:

δC(q₃) = C(q₃)² [pη₁ + (1 − p)η₂],  p = (w₃ − w₂)/(w₁ − w₂).

Adding the squared sampling error of reading 3, which is independent, gives a standard error of 4.6 × 10¹² cm⁻³ for the difference between reading and prediction. The difference found is 3.6 × 10¹² cm⁻³, smaller than that standard error. Reading 3 is therefore compatible with the crossover at the inferred κ.